# Photoemission linewidths from hole and photoelectron widths: verification in Python

```python
"""
Result under test: the FWHM of a photoemission line is
    width = (Gi + |r| Gf) / |Di - r Df|,   r = v_i_perp / v_f_perp,
    Dj = 1 - hbar v_j_par * d(k_par)/dE   along the scan.
Gi, Gf : FWHM of hole and photoelectron (eV); v : group velocities;
k_par, k_perp : wavevector along and normal to the surface (1/nm).
Hole band: E0 + 2 t cos(k_perp a) + hbar v_par (k_par - k_par at the peak).
Final band: free electron, with its bottom V0 below the vacuum level.
Lines are computed (1) by summing over bulk hole states and (2) from the
resolvent of a slab with a surface; their FWHM is measured numerically.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/2m in eV nm^2
A = 0.30       # layer spacing, nm
V0 = 12.0      # inner potential, eV
E0 = -6.0      # hole band centre relative to vacuum, eV
HOP = 0.5      # interlayer hopping, eV
GI, GF = 0.1, 2.0
ZONE = 2 * np.pi * np.arange(20000) / 20000
LAYERS = np.arange(1, 1501)


def fwhm(line, centre, guess):
    """Full width at half maximum of a single-peaked function."""
    best = minimize_scalar(lambda x: -line(centre + x * guess),
                           bounds=(-1, 1), method="bounded",
                           options={"xatol": 1e-7})
    top = centre + best.x * guess
    half = -best.fun / 2
    edges = []
    for sign in (-1, 1):
        inner, outer = top, top + sign * 0.2 * guess
        for _ in range(200):
            if line(outer) < half:
                break
            inner, outer = outer, outer + sign * 0.2 * guess
        else:
            raise RuntimeError("half maximum not found")
        edges.append(brentq(lambda x: line(x) - half, inner, outer,
                            xtol=1e-10))
    return edges[1] - edges[0]


class Emission:
    """One direct transition at k_perp * A = phase * pi."""

    def __init__(self, phase, t=HOP, deg=0.0, vpar=0.0, gi=GI, gf=GF,
                 fixed_kpar=False):
        self.t, self.vpar, self.gi, self.gf = t, vpar, gi, gf
        self.theta = np.radians(deg)
        self.fixed = fixed_kpar
        self.kperp = phase * np.pi / A
        self.ekin = (C * self.kperp**2 - V0) / np.cos(self.theta)**2
        self.kpar = np.sin(self.theta) * np.sqrt(self.ekin / C)
        self.photon = self.ekin - E0 - 2 * t * np.cos(phase * np.pi)
        # quantities entering the derived formula
        self.hvi = -2 * t * A * np.sin(phase * np.pi)
        self.hvf = 2 * C * self.kperp
        self.r = self.hvi / self.hvf
        slope = 0.0 if fixed_kpar else self.kpar / (2 * self.ekin)
        self.di = 1 - vpar * slope
        self.df = 1 - 2 * C * self.kpar * slope
        self.mfp = self.hvf / gf
        self.denominator = abs(self.di - self.r * self.df)
        self.formula = (gi + abs(self.r) * gf) / self.denominator

    def state(self, energy):
        """Final k_perp, its damping, and the in-plane hole band shift."""
        kpar = self.kpar
        if not self.fixed:
            kpar = np.sin(self.theta) * np.sqrt(energy / C)
        kf = np.sqrt((energy + V0) / C - kpar**2)
        damping = self.gf / (4 * C * kf)
        return kf, damping, self.vpar * (kpar - self.kpar)

    def bulk_line(self, energy):
        kf, damping, shift = self.state(energy)
        wave = np.exp(1j * (kf * A - ZONE) - damping * A)
        weight = 1 / np.abs(1 - wave)**2
        band = E0 + shift + 2 * self.t * np.cos(ZONE)
        off = energy - self.photon - band
        return np.mean(weight * self.gi / (off**2 + self.gi**2 / 4))

    def slab_line(self, energy):
        kf, damping, shift = self.state(energy)
        phi = np.exp((1j * kf - damping) * A * LAYERS)
        bands = np.full((3, len(LAYERS)), -self.t, dtype=complex)
        bands[1] = energy - self.photon - E0 - shift + 0.5j * self.gi
        return -np.vdot(phi, solve_banded((1, 1), bands, phi)).imag

    def bulk(self):
        return fwhm(self.bulk_line, self.ekin, self.formula)

    def slab(self):
        return fwhm(self.slab_line, self.ekin, self.formula)


def close(value, target, rel):
    assert abs(value / target - 1) < rel, (value, target, rel)


# Damping length from the complex wavevector at real energy.
ref = Emission(2.5)
complex_k = np.sqrt((C * ref.kperp**2 + 0.5j * GF) / C)
close(1 / (2 * complex_k.imag), ref.mfp, 5e-3)


# Strictly linear bands, any velocities: direct integral of the product.
def linear_width(vi, vf, gi, gf):
    u = (np.arange(4000) + 0.5) / 4000 * np.pi - np.pi / 2

    def line(e):
        q = e / vf + gf / (2 * abs(vf)) * np.tan(u)
        return np.mean(gi / ((e - vi * q)**2 + gi**2 / 4))
    return fwhm(line, 0.0, gi + gf)


for vi, vf, gi, gf in [(0.3, 2, 0.1, 1), (-0.7, 2, 0.3, 0.8),
                       (3, 1, 0.4, 0.3)]:
    close(linear_width(vi, vf, gi, gf),
          (abs(vf) * gi + abs(vi) * gf) / abs(vf - vi), 1e-4)
# Coincidences in which a dispersing state still shows the hole width.
coincidence_fast = linear_width(4.0, 1.0, 0.2, 0.1)
coincidence_equal = linear_width(-0.5, 1.0, 0.2, 0.2)
close(coincidence_fast, 0.2, 1e-4)
close(coincidence_equal, 0.2, 1e-4)

# Curved bands with narrow widths: the linearized formula must hold.
worst_narrow = 0.0
for phase in (2.5, 3.5, 3.3):
    for deg, vpar, fixed in [(0, 0, False), (30, 0.6, False),
                             (30, -0.6, False), (30, 0.6, True)]:
        case = Emission(phase, deg=deg, vpar=vpar, gi=0.005, gf=0.1,
                        fixed_kpar=fixed)
        measured = case.bulk()
        close(measured, case.formula, 0.01)
        worst_narrow = max(worst_narrow, abs(measured / case.formula - 1))

# Same with an ideally truncated surface, which reflects the hole states.
for phase in (2.5, 3.5):
    case = Emission(phase, gi=0.01, gf=0.2)
    close(case.slab(), case.formula, 0.03)

# A long-lived photoelectron can make the line narrower than the hole,
# if the attenuation of the light is negligible, as assumed here.
narrow = Emission(2.5, gi=0.05, gf=0.01)
narrow_width = narrow.bulk()
close(narrow_width, narrow.formula, 0.01)
assert narrow_width < 0.95 * narrow.gi

# Two-dimensional state: independent of the photoelectron width.
flat_widths = []
for gf in (0.5, 2.0, 4.0):
    flat_widths.append(Emission(2.5, t=0, gf=gf).bulk())
    close(flat_widths[-1], GI, 2e-3)
    close(Emission(2.5, t=0, deg=30, vpar=0.6, gf=gf,
                   fixed_kpar=True).bulk(), GI, 2e-3)
    for vpar in (0.6, -0.6):
        case = Emission(2.5, t=0, deg=30, vpar=vpar, gf=gf)
        close(case.bulk(), GI / abs(case.di), 0.01)

# Edge of a three-dimensional band: zero velocity but finite curvature.
edge = Emission(3.0)
b = np.sqrt(HOP * A**2) / (2 * edge.mfp)


def edge_bulk(e):
    z = e + 0.5j * GI
    return -(1 / (z + 1j * b * np.sqrt(z))).imag


def edge_wall(e):
    return -(1 / (np.sqrt(e + 0.5j * GI) + 1j * b)**2).imag


edge_bulk_width = fwhm(edge_bulk, 0.0, GI)
edge_wall_width = fwhm(edge_wall, 0.0, GI)
# Tolerance covers the non-parabolic part of the cosine band.
close(edge.bulk(), edge_bulk_width, 0.04)
close(edge.slab(), edge_wall_width, 0.04)
assert edge.bulk() > 1.1 * GI and edge.slab() > 1.1 * GI

# Worked example.
print(f"layer spacing {A:.2f} nm, inner potential {V0:.1f} eV")
print(f"band centre {E0:.1f} eV from vacuum, hopping {HOP:.2f} eV")
print(f"hole width {GI:.3f} eV, photoelectron width {GF:.3f} eV")
print(f"hbar^2/2m = {C:.6f} eV nm^2")
examples = [
    ("3D falling band, normal", Emission(2.5)),
    ("3D rising band, normal", Emission(3.5)),
    ("3D band edge, normal", edge),
    ("2D state, normal", Emission(2.5, t=0)),
    ("2D state, 30 deg, hbar v_par=+0.6 eV nm",
     Emission(2.5, t=0, deg=30, vpar=0.6)),
    ("2D state, 30 deg, hbar v_par=-0.6 eV nm",
     Emission(2.5, t=0, deg=30, vpar=-0.6)),
    ("3D falling, 30 deg, hbar v_par=+0.6 eV nm",
     Emission(2.5, deg=30, vpar=0.6)),
]
for name, x in examples:
    bulk, slab = x.bulk(), x.slab()
    if x is not edge:
        close(bulk, x.formula, 0.10)
        close(slab, x.formula, 0.10)
    print(f"[{name}]")
    print(f"  photon {x.photon:.2f} eV, kinetic {x.ekin:.2f} eV, "
          f"k_perp {x.kperp:.2f} /nm, k_par {x.kpar:.2f} /nm")
    print(f"  hbar v_i_perp {x.hvi + 0.0:.3f} eV nm, hbar v_f_perp "
          f"{x.hvf:.3f} eV nm, r {x.r + 0.0:.4f}, escape {x.mfp:.3f} nm")
    print(f"  Di {x.di:.4f}, Df {x.df:.4f}, hole part "
          f"{x.gi / x.denominator:.4f} eV, photoelectron part "
          f"{abs(x.r) * x.gf / x.denominator:.4f} eV")
    print(f"  FWHM: formula {x.formula:.4f} eV, bulk sum {bulk:.4f} eV, "
          f"slab {slab:.4f} eV")
print(f"edge parameter b = {b:.4f} eV^0.5")
print(f"edge closed forms: bulk {edge_bulk_width:.4f} eV, "
      f"hard wall {edge_wall_width:.4f} eV")
print("2D FWHM for photoelectron widths 0.5, 2, 4 eV: "
      + ", ".join(f"{w:.4f}" for w in flat_widths) + " eV")
print(f"hole 0.05 eV, photoelectron 0.01 eV, falling band: "
      f"FWHM {narrow_width:.4f} eV")
print(f"coincidence r=4, widths 0.2 and 0.1 eV: {coincidence_fast:.4f} eV")
print(f"coincidence r=-0.5, widths 0.2 and 0.2 eV: "
      f"{coincidence_equal:.4f} eV")
print(f"largest formula error, narrow widths, three k_perp: {100 * worst_narrow:.3f} %")
print("all tests passed")
```

It prints:

```
layer spacing 0.30 nm, inner potential 12.0 eV
band centre -6.0 eV from vacuum, hopping 0.50 eV
hole width 0.100 eV, photoelectron width 2.000 eV
hbar^2/2m = 0.038100 eV nm^2
[3D falling band, normal]
  photon 20.11 eV, kinetic 14.11 eV, k_perp 26.18 /nm, k_par 0.00 /nm
  hbar v_i_perp -0.300 eV nm, hbar v_f_perp 1.995 eV nm, r -0.1504, escape 0.997 nm
  Di 1.0000, Df 1.0000, hole part 0.0869 eV, photoelectron part 0.2614 eV
  FWHM: formula 0.3484 eV, bulk sum 0.3544 eV, slab 0.3450 eV
[3D rising band, normal]
  photon 45.18 eV, kinetic 39.18 eV, k_perp 36.65 /nm, k_par 0.00 /nm
  hbar v_i_perp 0.300 eV nm, hbar v_f_perp 2.793 eV nm, r 0.1074, escape 1.396 nm
  Di 1.0000, Df 1.0000, hole part 0.1120 eV, photoelectron part 0.2407 eV
  FWHM: formula 0.3527 eV, bulk sum 0.3566 eV, slab 0.3497 eV
[3D band edge, normal]
  photon 32.60 eV, kinetic 25.60 eV, k_perp 31.42 /nm, k_par 0.00 /nm
  hbar v_i_perp -0.000 eV nm, hbar v_f_perp 2.394 eV nm, r -0.0000, escape 1.197 nm
  Di 1.0000, Df 1.0000, hole part 0.1000 eV, photoelectron part 0.0000 eV
  FWHM: formula 0.1000 eV, bulk sum 0.1174 eV, slab 0.1395 eV
[2D state, normal]
  photon 20.11 eV, kinetic 14.11 eV, k_perp 26.18 /nm, k_par 0.00 /nm
  hbar v_i_perp 0.000 eV nm, hbar v_f_perp 1.995 eV nm, r 0.0000, escape 0.997 nm
  Di 1.0000, Df 1.0000, hole part 0.1000 eV, photoelectron part 0.0000 eV
  FWHM: formula 0.1000 eV, bulk sum 0.1000 eV, slab 0.1000 eV
[2D state, 30 deg, hbar v_par=+0.6 eV nm]
  photon 24.82 eV, kinetic 18.82 eV, k_perp 26.18 /nm, k_par 11.11 /nm
  hbar v_i_perp 0.000 eV nm, hbar v_f_perp 1.995 eV nm, r 0.0000, escape 0.997 nm
  Di 0.8228, Df 0.7500, hole part 0.1215 eV, photoelectron part 0.0000 eV
  FWHM: formula 0.1215 eV, bulk sum 0.1215 eV, slab 0.1215 eV
[2D state, 30 deg, hbar v_par=-0.6 eV nm]
  photon 24.82 eV, kinetic 18.82 eV, k_perp 26.18 /nm, k_par 11.11 /nm
  hbar v_i_perp 0.000 eV nm, hbar v_f_perp 1.995 eV nm, r 0.0000, escape 0.997 nm
  Di 1.1772, Df 0.7500, hole part 0.0850 eV, photoelectron part 0.0000 eV
  FWHM: formula 0.0850 eV, bulk sum 0.0850 eV, slab 0.0850 eV
[3D falling, 30 deg, hbar v_par=+0.6 eV nm]
  photon 24.82 eV, kinetic 18.82 eV, k_perp 26.18 /nm, k_par 11.11 /nm
  hbar v_i_perp -0.300 eV nm, hbar v_f_perp 1.995 eV nm, r -0.1504, escape 0.997 nm
  Di 0.8228, Df 0.7500, hole part 0.1069 eV, photoelectron part 0.3215 eV
  FWHM: formula 0.4283 eV, bulk sum 0.4358 eV, slab 0.4241 eV
edge parameter b = 0.0886 eV^0.5
edge closed forms: bulk 0.1170 eV, hard wall 0.1403 eV
2D FWHM for photoelectron widths 0.5, 2, 4 eV: 0.1000, 0.1000, 0.1000 eV
hole 0.05 eV, photoelectron 0.01 eV, falling band: FWHM 0.0448 eV
coincidence r=4, widths 0.2 and 0.1 eV: 0.2000 eV
coincidence r=-0.5, widths 0.2 and 0.2 eV: 0.2000 eV
largest formula error, narrow widths, three k_perp: 0.004 %
all tests passed
```
